# Valence Offset Difference Between Two Half-Mixed Ge/GaAs (001) Interfaces: a numerical check

```python
# RESULT UNDER TEST
# Two half-mixed Ge/GaAs (001) interfaces, A with a Ge/Ga plane and B with a
# Ge/As plane, have valence offsets E_v(Ge)-E_v(GaAs) that differ by
#     offset(A) - offset(B) = pi / (a * eps)      (atomic units)
# a   : cubic lattice constant;  eps : macroscopic electronic dielectric constant
# Ionic charges relative to Ge: Ga = -1, As = +1.  Atomic planes are a/4 apart.
import numpy as np
from scipy import constants, integrate

HARTREE = constants.physical_constants["Hartree energy in eV"][0]
BOHR = constants.physical_constants["Bohr radius"][0] * 1e10  # angstrom
FIELD = HARTREE / BOHR * 100.0  # atomic unit of field in MV/cm
a_ang = 5.65
a = a_ang / BOHR
eps_example = 13.0

# ---------------------------------------------------------------------------
# Bare electrostatics from explicit atomic coordinates (units of a/4)
# ---------------------------------------------------------------------------
n_side, n_planes = 5, 80
x, y, z = np.indices((4 * n_side, 4 * n_side, n_planes)).reshape(3, -1)
cation = (x % 2 == 0) & (y % 2 == 0) & (z % 2 == 0) & ((x + y + z) % 4 == 0)
anion = (x % 2 == 1) & (y % 2 == 1) & (z % 2 == 1) & ((x + y + z) % 4 == 3)
keep = cation | anion
x, y, z, cation = x[keep], y[keep], z[keep], cation[keep]
ion_charge = np.where(cation, -1.0, 1.0)
rng = np.random.default_rng(1)


def bare_layer(first, fraction_left, fraction_right):
    """GaAs layer in Ge with randomly mixed end planes.
    Returns the mean potential in GaAs relative to Ge, and its mean slope."""
    last = first + 40
    charge = np.where((z > first) & (z < last), ion_charge, 0.0)
    for plane, fraction in ((first, fraction_left), (last, fraction_right)):
        sites = np.flatnonzero(z == plane)
        chosen = rng.choice(sites, int(round(fraction * len(sites))), replace=False)
        charge[chosen] = ion_charge[chosen]
    sheets = np.bincount(z, charge, minlength=n_planes) / (n_side * a) ** 2
    positions = np.arange(n_planes) * a / 4

    def potential(points):
        return -2 * np.pi * np.abs(points[:, None] - positions) @ sheets

    window = (np.arange(400) + 0.5) / 400 * a / 2
    start = (first + 20) * a / 4
    mean_1 = potential(start + window).mean()
    mean_2 = potential(start + a / 2 + window).mean()
    return mean_1 - potential(np.array([-a]))[0], (mean_2 - mean_1) / (a / 2)


bare_A, slope_A = bare_layer(20, 0.5, 0.5)
bare_B, slope_B = bare_layer(21, 0.5, 0.5)
assert abs(bare_A - np.pi / (2 * a)) < 1e-8
assert abs(bare_B + np.pi / (2 * a)) < 1e-8
assert max(abs(slope_A), abs(slope_B)) < 1e-9
# A composition error of 0.02 leaves a sheet charge and therefore a field.
_, slope_error = bare_layer(20, 0.52, 0.48)
assert abs(slope_error - 8 * np.pi * 0.02 / a**2) < 1e-8
# Planes of the nonpolar (110) stacking carry no net charge.
charge_110 = np.bincount((x + y) % (4 * n_side), ion_charge)
assert np.max(np.abs(charge_110)) < 1e-12

# ---------------------------------------------------------------------------
# Microscopic screening: random-phase response of a pseudopotential crystal
# Wavevectors are in units of 2 pi / a; atoms sit at -/+ (1,1,1) a/8.
# ---------------------------------------------------------------------------
UNIT = 2 * np.pi / a
OFF = 20
span = np.arange(-9, 10)
G = np.array(np.meshgrid(span, span, span, indexing="ij")).reshape(3, -1).T
G = G[(G[:, 0] % 2 == G[:, 1] % 2) & (G[:, 1] % 2 == G[:, 2] % 2)]
SYMMETRIC = {3: -0.23, 8: 0.01, 11: 0.06}  # model form factors, rydberg
ANTISYMMETRIC = {3: 0.07, 4: 0.05, 11: 0.01}
CELLS = 16  # supercell length is CELLS * a / 2


def lookup(table, vectors):
    shifted = vectors + OFF
    return table[shifted[..., 0], shifted[..., 1], shifted[..., 2]]


def screening_test(polarity):
    """Return eps from q -> 0, the plateau step of the two atomic sheets,
    and the largest relative odd part of a single-site response."""
    crystal = np.zeros((2 * OFF + 1,) * 3, complex)
    for g in G:
        shell, angle = int(g @ g), np.pi / 4 * g.sum()
        value = SYMMETRIC.get(shell, 0.0) * np.cos(angle)
        value = value + 1j * polarity * ANTISYMMETRIC.get(shell, 0.0) * np.sin(angle)
        crystal[tuple(g + OFF)] = value / 2  # rydberg to hartree

    def states(k, shift=0.0):
        k = np.array([k[0], k[1], k[2] + shift])
        basis = G[np.sum((G + k) ** 2, axis=1) < 20.005]
        h = lookup(crystal, basis[:, None] - basis[None])
        h = h + np.diag(0.5 * UNIT**2 * np.sum((basis + k) ** 2, axis=1))
        energy, vectors = np.linalg.eigh(h)
        table = np.full((2 * OFF + 1,) * 3, -1, np.int16)
        table[tuple((basis + OFF).T)] = np.arange(len(basis))
        return basis, energy, vectors, table

    def dielectric_matrix(q, initial, final):
        qvec = np.array([0.0, 0.0, q])
        g_set = G[np.sum((G + qvec) ** 2, axis=1) < 14.005]
        chi = np.zeros((len(g_set), len(g_set)), complex)
        for (_, e_k, u_k, table), (basis, e_q, u_q, _) in zip(initial, final):
            valence = np.vstack([u_k[:, :4].conj(), np.zeros((1, 4))])
            index = lookup(table, basis[None] - g_set[:, None])
            left = valence[index].transpose(0, 2, 1).reshape(-1, len(basis))
            element = (left @ u_q[:, 4:]).reshape(len(g_set), -1)
            weight = 1 / (e_k[:4, None] - e_q[None, 4:])
            assert weight.max() < 0  # the crystal is insulating on the mesh
            chi += (element * weight.ravel()) @ element.conj().T
        # factor 4: two spins, and two equal time orderings
        chi *= 4 / (len(initial) * a**3 / 4)
        k_vectors = g_set + qvec
        coulomb = 4 * np.pi / (UNIT**2 * np.sum(k_vectors**2, axis=1))
        return k_vectors, coulomb, np.eye(len(g_set)) - coulomb[:, None] * chi

    in_plane = ((0.5, 0.0), (-0.5, 0.0), (0.0, 0.5), (0.0, -0.5))
    solved = {}
    for p, (kx, ky) in enumerate(in_plane):
        for j in range(CELLS + CELLS // 2):
            solved[p, j] = states((kx, ky, 2 * j / CELLS))
    mesh = [(p, j) for p in range(4) for j in range(CELLS)]
    initial = [solved[key] for key in mesh]

    # Macroscopic constant from a uniform, long-wavelength disturbance
    tiny = 1e-4
    final = [states((*in_plane[p], 2 * j / CELLS), tiny) for p, j in mesh]
    k_vectors, _, matrix = dielectric_matrix(tiny, initial, final)
    head = np.argmin(np.sum(k_vectors**2, axis=1))
    eps = 1 / np.linalg.inv(matrix)[head, head].real

    # Half charges -1/2 and +1/2 on neighbouring atomic planes, with the
    # reversed pair half a supercell away; only odd harmonics then survive.
    length, area, width = CELLS * a / 2, a**2 / 2, 1.0
    window = ((np.arange(200) + 0.5) / 200 - 0.5) * a / 2
    points = np.concatenate([length / 4 + window, 3 * length / 4 + window])
    potential, odd_part = np.zeros(len(points)), 0.0
    for m in range(1, CELLS // 2, 2):
        final = [solved[p, j + m] for p, j in mesh]
        k_vectors, coulomb, matrix = dielectric_matrix(2 * m / CELLS, initial, final)
        smear = np.exp(-0.5 * width**2 * UNIT**2 * np.sum(k_vectors**2, axis=1))
        planar = (k_vectors[:, 0] == 0) & (k_vectors[:, 1] == 0)
        kz = k_vectors[planar, 2]
        for side, charge in ((-1, -0.5), (1, 0.5)):
            phase = np.exp(-1j * side * np.pi / 4 * k_vectors.sum(axis=1))
            bare = coulomb * smear * phase / (area * length)
            screened = np.linalg.solve(matrix, bare)[planar]
            centred = screened * np.exp(1j * side * np.pi / 4 * kz)
            odd_part = max(odd_part, np.max(np.abs(centred.imag)) / np.max(np.abs(centred)))
            waves = np.exp(1j * UNIT * np.outer(points, kz))
            potential += 2 * charge * 2 * (waves @ screened).real
    step = potential[:200].mean() - potential[200:].mean()
    return eps, step, odd_part


screening = []
for polarity in (0.0, 0.5, 1.0):
    eps_model, step_model, odd_part = screening_test(polarity)
    step_formula = np.pi / (a * eps_model)
    screening.append((polarity, eps_model, step_model, step_formula, odd_part))
    # 2 percent allows for the finite plane-wave sets and plateau length
    assert abs(step_model / step_formula - 1) < 0.02, screening[-1]
    assert odd_part < 1e-6, screening[-1]

# ---------------------------------------------------------------------------
# Worked example and the sizes of neglected effects
# ---------------------------------------------------------------------------
def offset_difference(eps):
    return np.pi / (a * eps) * HARTREE


difference = offset_difference(eps_example)
assert 0.55 < difference < 0.65

# Lateral charge wave: amplitude 1/a^2, period 2a
period, probe = 2 * a, 10.0 / BOHR
wave = 2 * np.pi / period


def lateral(height):
    return period / (eps_example * a**2) * np.exp(-wave * height)


test_height = 0.3 * a
integral = integrate.quad(lambda s: 4 * s / (s * s + test_height**2) / wave,
                          0, np.inf, weight="sin", wvar=wave, limlst=200)[0]
assert abs(integral / (a**2 * eps_example) / lateral(test_height) - 1) < 1e-4

# Band bending by uniform doping, checked by a sum over thin charged sheets
doping_cm3 = 1e18
doping = doping_cm3 * (BOHR * 1e-8) ** 3
bending = 2 * np.pi * doping * probe**2 / eps_example
sheet_z = (np.arange(1000) + 0.5) / 1000 * probe
sheet_sum = np.sum(4 * np.pi * doping * (probe - sheet_z)) * probe / 1000 / eps_example
assert abs(sheet_sum / bending - 1) < 1e-6

field_unmixed = 8 * np.pi * 0.5 / (eps_example * a**2) * FIELD
field_percent = 8 * np.pi * 0.01 / (eps_example * a**2) * FIELD
breakdown, gap_ge = 0.1, 0.7  # rough Ge values: MV/cm and eV
eps_low, eps_high = 11.0, 16.0  # rough GaAs and Ge electronic constants
ionic_part = 2.0  # rough ionic part of the static constant of GaAs
eps_drift, temperature = 1e-4, 300.0  # rough relative change per K, and K

print(f"lattice constant (input): {a_ang:.2f} angstrom")
print(f"dielectric constant (input): {eps_example:.1f}")
print(f"plane spacing a/4: {a_ang / 4:.4f} angstrom")
print(f"sites per plane area: {2 / (a_ang * 1e-8)**2:.3e} cm^-2")
print(f"bare potential shift, interface A: {bare_A * HARTREE:+.3f} V")
print(f"bare potential shift, interface B: {bare_B * HARTREE:+.3f} V")
print(f"bare difference A-B: {(bare_A - bare_B) * HARTREE:.3f} V")
print(f"offset change from ideal charges, far-field part, A: {bare_A * HARTREE / eps_example:+.3f} eV")
print(f"offset change from ideal charges, far-field part, B: {bare_B * HARTREE / eps_example:+.3f} eV")
print(f"OFFSET DIFFERENCE A-B: {difference:.3f} eV = {difference / HARTREE:.5f} hartree")
print(f"difference for eps {eps_low:.0f} (rough GaAs): {offset_difference(eps_low):.3f} eV")
print(f"difference for eps {eps_high:.0f} (rough Ge): {offset_difference(eps_high):.3f} eV")
print(f"largest net charge of a (110) plane: {np.max(np.abs(charge_110)):.1f} e")
print("model-crystal screening test:")
for polarity, eps_m, step_m, step_f, odd in screening:
    print(f" polarity {polarity:.1f}: eps from q->0 = {eps_m:.3f}")
    print(f"  step from atomic sheets = {step_m * HARTREE:.4f} V")
    print(f"  step from pi/(a eps) = {step_f * HARTREE:.4f} V")
    print(f"  relative deviation = {100 * (step_m / step_f - 1):+.3f} percent")
    print(f"  largest relative odd part = {odd:.1e}")
relaxed = offset_difference(eps_example + ionic_part)
warm = offset_difference(eps_example * (1 + eps_drift * temperature))
print(f"rough ionic part added to eps: {ionic_part:.1f}")
print(f"difference with that ionic part: {relaxed:.3f} eV")
print(f"rough relative drift of eps: {eps_drift:.0e} per K over {temperature:.0f} K")
print(f"change of difference from that drift: {warm - difference:+.3f} eV")
print(f"field jump for 1 percent composition error: {field_percent:.3f} MV/cm")
print(f"rough Ge breakdown field (input): {breakdown:.1f} MV/cm")
print(f"composition error giving that field: {breakdown / field_percent:.3f} percent")
print(f"field jump of an unmixed interface: {field_unmixed:.1f} MV/cm")
print(f"rough Ge gap (input): {gap_ge:.1f} eV")
print(f"distance using up that gap: {gap_ge / field_unmixed * 100:.2f} angstrom")
print(f"lateral charge period (input): {period * BOHR:.2f} angstrom")
print(f"lateral amplitude at plane if macroscopic eps held there (real value several times larger): {lateral(0) * HARTREE:.3f} V")
print(f"lateral amplitude 10 angstrom away, rough macroscopic estimate: {lateral(probe) * HARTREE:.5f} V")
print(f"doping (input): {doping_cm3:.0e} cm^-3")
print(f"doping band bending over 10 angstrom: {bending * HARTREE:.5f} eV")
print("tests ok")
```

Printed output:

```
lattice constant (input): 5.65 angstrom
dielectric constant (input): 13.0
plane spacing a/4: 1.4125 angstrom
sites per plane area: 6.265e+14 cm^-2
bare potential shift, interface A: +4.003 V
bare potential shift, interface B: -4.003 V
bare difference A-B: 8.007 V
offset change from ideal charges, far-field part, A: +0.308 eV
offset change from ideal charges, far-field part, B: -0.308 eV
OFFSET DIFFERENCE A-B: 0.616 eV = 0.02263 hartree
difference for eps 11 (rough GaAs): 0.728 eV
difference for eps 16 (rough Ge): 0.500 eV
largest net charge of a (110) plane: 0.0 e
model-crystal screening test:
 polarity 0.0: eps from q->0 = 10.270
  step from atomic sheets = 0.7735 V
  step from pi/(a eps) = 0.7796 V
  relative deviation = -0.791 percent
  largest relative odd part = 2.0e-16
 polarity 0.5: eps from q->0 = 9.509
  step from atomic sheets = 0.8354 V
  step from pi/(a eps) = 0.8420 V
  relative deviation = -0.790 percent
  largest relative odd part = 2.7e-16
 polarity 1.0: eps from q->0 = 7.808
  step from atomic sheets = 1.0183 V
  step from pi/(a eps) = 1.0254 V
  relative deviation = -0.698 percent
  largest relative odd part = 3.8e-16
rough ionic part added to eps: 2.0
difference with that ionic part: 0.534 eV
rough relative drift of eps: 1e-04 per K over 300 K
change of difference from that drift: -0.018 eV
field jump for 1 percent composition error: 0.872 MV/cm
rough Ge breakdown field (input): 0.1 MV/cm
composition error giving that field: 0.115 percent
field jump of an unmixed interface: 43.6 MV/cm
rough Ge gap (input): 0.7 eV
distance using up that gap: 1.61 angstrom
lateral charge period (input): 11.30 angstrom
lateral amplitude at plane if macroscopic eps held there (real value several times larger): 0.392 V
lateral amplitude 10 angstrom away, rough macroscopic estimate: 0.00151 V
doping (input): 1e+18 cm^-3
doping band bending over 10 angstrom: 0.00070 eV
tests ok
```
